**Aluminium monochloride over a chlorination source**

The program computes the equilibrium 2 Al(s) + AlCl3 = 3 AlCl from rough bond energies and molecular partition functions. Here K = p(AlCl)³/p(AlCl3), P is the inlet HCl pressure, and x is the share of chlorine held in AlCl, with x³/(1−x) = K/(3P²). It asserts that classical rotor factors agree with level sums, that the reaction enthalpy agrees with the numerical slope of ln K, and that x agrees with direct free-energy minimisation. It also asserts the formulas for dx/dT, for scarce AlCl and for the crossover temperature, the atom balances of two silica reactions, and the reversal of the temperature trend when the cohesive energy is removed. For 6 Torr of HCl, and with the metal treated as solid even above its melting point, the output shows AlCl rising from 0.0059 Torr at 773 K to 2.1 Torr at 1073 K, with equal chloride pressures at 1046 K. Rounding of the input energies alone lets x at 773 K range from 0.0001 to 0.007. The output also shows that, at 773 K and with hydrogen left out, equilibrium permits AlCl3 to exchange with silica, and that hydrogen can remake AlCl in a hotter zone.

## Verification by program

```python
# Result under test: over excess aluminium, 2 Al(s) + AlCl3 = 3 AlCl is
# endothermic, so a cooler chlorination source holds less AlCl, a gas that
# carries reducing aluminium to silica.
# K = p(AlCl)^3/p(AlCl3) in Torr^2; P = inlet HCl pressure in Torr;
# x = share of chlorine held in AlCl, with x^3/(1-x) = K/(3 P^2).
# Internal units: atomic units. Molecular inputs are rough typical values.
import numpy as np
from scipy import constants as c
from scipy.optimize import brentq, minimize_scalar

pc = c.physical_constants
HARTREE_J = pc['Hartree energy'][0]
BOHR_M = pc['Bohr radius'][0]
EV = c.e / HARTREE_J
ANG = 1e-10 / BOHR_M
KB = c.k / HARTREE_J
AMU = c.atomic_mass / c.m_e
TORR = c.torr / (HARTREE_J / BOHR_M**3)
MASS = {'H': 1.008, 'O': 15.999, 'Al': 26.98, 'Si': 28.09, 'Cl': 35.45}


class Molecule:
    def __init__(self, atoms, xyz, sigma, vib, atomization, spin_deg=1):
        m = np.array([MASS[a] for a in atoms]) * AMU
        r = np.array(xyz, float) * ANG
        r = r - (m[:, None] * r).sum(0) / m.sum()
        tensor = np.eye(3) * (m * (r**2).sum(1)).sum() - (r.T * m) @ r
        self.moments = np.linalg.eigvalsh(tensor)
        self.linear = self.moments[0] < 1e-6 * self.moments[2]
        self.mass, self.sigma, self.g = m.sum(), sigma, spin_deg
        self.vib = np.array(vib) * EV
        self.D = atomization * EV

    def z_rot(self, T):
        t = KB * T
        if self.linear:
            return 2 * self.moments[2] * t / self.sigma
        root = np.sqrt(np.prod(self.moments))
        return np.sqrt(np.pi) * (2 * t)**1.5 * root / self.sigma

    def log_q(self, T):
        t = KB * T
        trans = 1.5 * np.log(self.mass * t / (2 * np.pi))
        vib = -np.log(-np.expm1(-self.vib / t)).sum()
        return trans + np.log(self.g * self.z_rot(T)) + vib

    def mu(self, T, p_torr=1.0):
        t = KB * T
        return -self.D + t * (np.log(p_torr * TORR / t) - self.log_q(T))

    def enthalpy(self, T):
        t = KB * T
        rot = 1.0 if self.linear else 1.5
        vib = (self.vib / np.expm1(self.vib / t)).sum()
        return -self.D + (2.5 + rot) * t + vib


# Rough inputs: eV and angstrom
E_COH, B_MONO, B_TRI = 3.4, 5.2, 4.4
B_SECOND = 3.4                 # second Al-Cl bond, in AlCl2
R_ALCL, R_SICL = 2.1, 2.0
W_METAL = 0.024                # Einstein quantum of the metal
SILICA_METAL = -1.6            # Al metal reducing SiO2, per Al
SILICA_EXCHANGE = -0.6         # AlCl3 exchanging with SiO2, per Al
DIMER_H, DIMER_S = -1.3, -1.5e-3   # 2 AlCl3 -> Al2Cl6, eV, eV/K, 1 bar
MELT_T, MELT_H = 933.0, 0.11
P_HCL, P_H2, FLOW = 6.0, 750.0, 50.0
T_SOURCE, T_HOT = 773.0, 1373.0


def ring(angle):
    a = np.radians(angle)
    return [R_ALCL * np.cos(a), R_ALCL * np.sin(a), 0]


mono = Molecule(['Al', 'Cl'], [[0, 0, 0], [R_ALCL, 0, 0]], 1,
                [0.060], B_MONO)
tri = Molecule(['Al', 'Cl', 'Cl', 'Cl'],
               [[0, 0, 0], ring(0), ring(120), ring(240)], 6,
               [0.046, 0.026, 0.076, 0.076, 0.019, 0.019], 3 * B_TRI)


def dichloride(second_bond):
    return Molecule(['Al', 'Cl', 'Cl'], [[0, 0, 0], ring(0), ring(120)], 2,
                    [0.056, 0.070, 0.019], B_MONO + second_bond, 2)


hcl = Molecule(['H', 'Cl'], [[0, 0, 0], [1.3, 0, 0]], 1, [0.36], 4.4)
h2 = Molecule(['H', 'H'], [[0, 0, 0], [0.74, 0, 0]], 2, [0.52], 4.5)
a = R_SICL / np.sqrt(3)
# Only the thermal part of SiCl4 is used, so its atomization energy is zero
sicl4 = Molecule(['Si', 'Cl', 'Cl', 'Cl', 'Cl'],
                 [[0, 0, 0], [a, a, a], [a, -a, -a], [-a, a, -a],
                  [-a, -a, a]], 12,
                 [0.053] + [0.019] * 2 + [0.077] * 3 + [0.027] * 3, 0.0)


def mu_metal(T):
    t = KB * T
    return -E_COH * EV + 3 * t * np.log(-np.expm1(-W_METAL * EV / t))


def ln_k(T, shift=0.0):
    """Log of K in Torr^2; shift in eV is added to the reaction energy."""
    gain = 2 * mu_metal(T) + tri.mu(T) - 3 * mono.mu(T)
    return (gain - shift * EV) / (KB * T)


def share(T, P=P_HCL, shift=0.0):
    target = ln_k(T, shift) - np.log(3 * P**2)

    def balance(u):            # x = 1/(1+exp(-u))
        return -3 * np.logaddexp(0, -u) + np.logaddexp(0, u) - target
    u = brentq(balance, -60, 60, xtol=1e-13)
    return 1 / (1 + np.exp(-u))


def reaction_enthalpy(T):
    w = W_METAL * EV
    metal = -E_COH * EV + 3 * w / np.expm1(w / (KB * T))
    return 3 * mono.enthalpy(T) - tri.enthalpy(T) - 2 * metal


def share_by_minimization(T):
    """Minimise the Helmholtz energy per chlorine atom at fixed volume."""
    t = KB * T
    n_cl = P_HCL * TORR / t

    def free_energy(u):
        x = 1 / (1 + np.exp(-u))
        n1, n3 = x, (1 - x) / 3
        f1 = n1 * (-mono.D / t + np.log(n1 * n_cl) - mono.log_q(T) - 1)
        f3 = n3 * (-tri.D / t + np.log(n3 * n_cl) - tri.log_q(T) - 1)
        return f1 + f3 - (n1 + n3) * mu_metal(T) / t
    best = minimize_scalar(free_energy, bounds=(-18, 12), method='bounded',
                           options={'xatol': 1e-9})
    return 1 / (1 + np.exp(-best.x))


# Rotational level sums against the classical partition functions
t = KB * T_SOURCE
J = np.arange(0, 900)
rot_b = 1 / (2 * mono.moments[2])
level_sum = ((2 * J + 1) * np.exp(-rot_b * J * (J + 1) / t)).sum()
assert abs(level_sum / mono.z_rot(T_SOURCE) - 1) < 2e-3
B, C = 1 / (2 * tri.moments[0]), 1 / (2 * tri.moments[2])
top_sum = 0.0
for j in J:
    k = np.arange(-j, j + 1)
    top_sum += (2 * j + 1) * np.exp(
        -(B * j * (j + 1) + (C - B) * k**2) / t).sum()
assert abs(top_sum / 6 / tri.z_rot(T_SOURCE) - 1) < 2e-3

# Enthalpy, composition, slope and aluminium potential
for T in (673.0, 773.0, 973.0, 1173.0):
    h = 0.5
    dH = reaction_enthalpy(T)
    numeric = KB * T**2 * (ln_k(T + h) - ln_k(T - h)) / (2 * h)
    assert abs(numeric / dH - 1) < 1e-5
    x, x_min = share(T), share_by_minimization(T)
    assert abs(x_min / x - 1) < 1e-3
    slope = x * (1 - x) / (3 - 2 * x) * dH / (KB * T**2)
    finite = (share(T + h) - share(T - h)) / (2 * h)
    assert slope > 0 and abs(finite / slope - 1) < 1e-3
    gas_al = (3 * mono.mu(T, x_min * P_HCL)
              - tri.mu(T, (1 - x_min) * P_HCL / 3)) / 2
    assert abs(gas_al - mu_metal(T)) < 1e-3 * EV

# Scarce-monochloride law
p1_law = (np.exp(ln_k(T_SOURCE)) * P_HCL / 3)**(1 / 3)
assert abs(p1_law / (share(T_SOURCE) * P_HCL) - 1) < 0.02

# Crossover of equal pressures: closed formula against the full solution
dH_s = reaction_enthalpy(T_SOURCE)
dS_s = dH_s / T_SOURCE + KB * ln_k(T_SOURCE)     # gases at 1 Torr
crossings = {}
for P in (0.6, 6.0, 60.0):
    full = brentq(lambda T: share(T, P) - 0.25, 500, 2500)
    formula = dH_s / (dS_s - 2 * KB * np.log(P / 4))
    assert abs(formula / full - 1) < 0.02
    crossings[P] = (full, formula)
assert crossings[0.6][0] < crossings[6.0][0] < crossings[60.0][0]

# Without the cohesive cost, heating would favour AlCl3 instead
no_coh = -2 * E_COH
assert ln_k(1073, no_coh) < ln_k(773, no_coh)
assert ln_k(1073) > ln_k(773)

# Atom balances, columns Al, Cl, Si, O
ALCL, ALCL3 = np.array([1, 1, 0, 0]), np.array([1, 3, 0, 0])
SIO2, AL2O3 = np.array([0, 0, 1, 2]), np.array([2, 0, 0, 3])
SI, SICL4 = np.array([0, 0, 1, 0]), np.array([0, 4, 1, 0])
assert np.all(6 * ALCL + 3 * SIO2 == 2 * ALCL3 + 2 * AL2O3 + 3 * SI)
assert np.all(4 * ALCL3 + 3 * SIO2 == 2 * AL2O3 + 3 * SICL4)

# Effects left out of the two-chloride model
x_s = share(T_SOURCE)
p1, p3 = x_s * P_HCL, (1 - x_s) * P_HCL / 3
dE = 2 * E_COH + 3 * B_TRI - 3 * B_MONO
rounding = 0.05 * (2 + 3 + 3)
x_low, x_high = share(T_SOURCE, shift=rounding), share(
    T_SOURCE, shift=-rounding)
p_hcl = p1 * np.sqrt(P_H2) * np.exp(
    (mono.mu(T_SOURCE) + 0.5 * h2.mu(T_SOURCE)
     - mu_metal(T_SOURCE) - hcl.mu(T_SOURCE)) / t)


def p_dichloride(T, bond):
    x = share(T)
    gain = mu_metal(T) + 2 * tri.mu(T, (1 - x) * P_HCL / 3)
    return np.exp((gain / 3 - dichloride(bond).mu(T)) / (KB * T))


k_dimer = np.exp(-(DIMER_H - T_SOURCE * DIMER_S) * EV / t)
p_dimer = k_dimer * p3**2 * c.torr / c.bar
melt_cross = brentq(lambda T: share(
    T, shift=-2 * MELT_H * (1 - T / MELT_T)) - 0.25, MELT_T, 2500)


def exchange_conversion(energy):
    """Equilibrium share of AlCl3 turned into SiCl4 by silica, without H2."""
    thermal = 3 * sicl4.mu(T_SOURCE) - 4 * (tri.mu(T_SOURCE) + tri.D)
    log_const = -(4 * energy * EV + thermal) / t
    start = P_HCL / 3
    return brentq(lambda y: 3 * np.log(0.75 * y * start)
                  - 4 * np.log((1 - y) * start) - log_const,
                  1e-12, 1 - 1e-12)


k_hot = np.exp((tri.mu(T_HOT) + h2.mu(T_HOT) - mono.mu(T_HOT)
                - 2 * hcl.mu(T_HOT)) / (KB * T_HOT))
p_hot = brentq(lambda s: 4 * s**3 - k_hot * (p3 - s) * (P_H2 - s), 0, p3)

mol_per_hour = FLOW * 1e-6 * 60 * c.atm / (c.R * 273.15)
m_silica = MASS['Si'] + 2 * MASS['O']

print(f"rough cohesive energy of Al: {E_COH:.1f} eV")
print(f"rough bond energy in AlCl: {B_MONO:.1f} eV")
print(f"rough mean bond energy in AlCl3: {B_TRI:.1f} eV")
print(f"rough Al-Cl bond length: {R_ALCL:.1f} angstrom")
print(f"rough Einstein quantum of Al: {W_METAL:.3f} eV")
print("rough vibrations AlCl:", np.round(mono.vib / EV, 3), "eV")
print("rough vibrations AlCl3:", np.round(tri.vib / EV, 3), "eV")
print(f"inlet HCl {P_HCL:.1f} Torr, H2 {P_H2:.0f} Torr, "
      f"HCl flow {FLOW:.0f} sccm = {mol_per_hour:.3f} mol/h")
print(f"cohesive cost of two Al atoms: {2 * E_COH:.1f} eV")
print(f"bond gain of three AlCl over AlCl3: {3*(B_MONO-B_TRI):.1f} eV")
print(f"reaction energy: {dE:.1f} eV; "
      f"without cohesion: {dE - 2 * E_COH:.1f} eV")
print(f"reaction enthalpy at {T_SOURCE:.0f} K: {dH_s / EV:.2f} eV")
print(f"one third of it: {dH_s / EV / 3:.2f} eV")
print(f"reaction entropy, gases at 1 Torr: {dS_s / EV * 1e3:.2f} meV/K")
print(f"ln(K/Torr^2) at {T_SOURCE:.0f} K: {ln_k(T_SOURCE):.2f}")
print(f"AlCl from scarce-AlCl law, {T_SOURCE:.0f} K: {p1_law:.2e} Torr")
print("T (K) | AlCl (Torr) | AlCl3 (Torr) | x | silica to Si by source AlCl alone (mg/h)")
for T in (673.0, 773.0, 873.0, 973.0, 1073.0, 1173.0):
    x = share(T)
    loss = 0.5 * x * mol_per_hour * m_silica * 1e3
    print(f"{T:.0f} | {x * P_HCL:.2e} | {(1 - x) * P_HCL / 3:.3f} | "
          f"{x:.2e} | {loss:.3g}")
print(f"AlCl pressure ratio 1073 K to 773 K: "
      f"{share(1073) / share(773):.0f}")
for P, (full, formula) in crossings.items():
    print(f"equal pressures at HCl {P:.1f} Torr: full {full:.0f} K "
          f"({full - 273.15:.0f} C), formula {formula:.0f} K")
print(f"rough driving energy, Al metal on silica: "
      f"{SILICA_METAL:.1f} eV per Al")
print(f"input rounding, worst case: {rounding:.1f} eV; "
      f"x at 773 K from {x_low:.1e} to {x_high:.1e}")
print(f"residual HCl at 773 K: {p_hcl:.1e} Torr")
for bond in (B_SECOND - 0.2, B_SECOND, B_SECOND + 0.2):
    print(f"AlCl2, second bond {bond:.1f} eV: 773 K "
          f"{p_dichloride(773, bond):.1e} Torr, 1073 K "
          f"{p_dichloride(1073, bond):.1e} Torr")
print(f"rough dimer enthalpy {DIMER_H:.1f} eV, entropy "
      f"{DIMER_S * 1e3:.1f} meV/K (1 bar)")
print(f"Al2Cl6 at 773 K: {p_dimer:.1e} Torr")
print(f"rough melting of Al: {MELT_T:.0f} K, {MELT_H:.2f} eV")
print(f"equal pressures with melting, HCl 6 Torr: {melt_cross:.0f} K")
for energy in (SILICA_EXCHANGE + 0.1, SILICA_EXCHANGE,
               SILICA_EXCHANGE - 0.1):
    print(f"AlCl3-silica exchange {energy:.1f} eV per Al: equilibrium "
          f"conversion {exchange_conversion(energy):.2f} at 773 K")
print(f"AlCl remade by H2 at {T_HOT:.0f} K: {p_hot:.2f} Torr "
      f"from {p3:.2f} Torr AlCl3")
print("all good")
```

Printed output:

```
rough cohesive energy of Al: 3.4 eV
rough bond energy in AlCl: 5.2 eV
rough mean bond energy in AlCl3: 4.4 eV
rough Al-Cl bond length: 2.1 angstrom
rough Einstein quantum of Al: 0.024 eV
rough vibrations AlCl: [0.06] eV
rough vibrations AlCl3: [0.046 0.026 0.076 0.076 0.019 0.019] eV
inlet HCl 6.0 Torr, H2 750 Torr, HCl flow 50 sccm = 0.134 mol/h
cohesive cost of two Al atoms: 6.8 eV
bond gain of three AlCl over AlCl3: 2.4 eV
reaction energy: 4.4 eV; without cohesion: -2.4 eV
reaction enthalpy at 773 K: 4.34 eV
one third of it: 1.45 eV
reaction entropy, gases at 1 Torr: 4.23 meV/K
ln(K/Torr^2) at 773 K: -16.08
AlCl from scarce-AlCl law, 773 K: 5.93e-03 Torr
T (K) | AlCl (Torr) | AlCl3 (Torr) | x | silica to Si by source AlCl alone (mg/h)
673 | 2.34e-04 | 2.000 | 3.90e-05 | 0.157
773 | 5.93e-03 | 1.998 | 9.88e-04 | 3.97
873 | 7.06e-02 | 1.976 | 1.18e-02 | 47.3
973 | 4.89e-01 | 1.837 | 8.16e-02 | 328
1073 | 2.13e+00 | 1.290 | 3.55e-01 | 1.43e+03
1173 | 5.01e+00 | 0.330 | 8.35e-01 | 3.36e+03
AlCl pressure ratio 1073 K to 773 K: 359
equal pressures at HCl 0.6 Torr: full 954 K (680 C), formula 953 K
equal pressures at HCl 6.0 Torr: full 1046 K (773 C), formula 1044 K
equal pressures at HCl 60.0 Torr: full 1158 K (885 C), formula 1154 K
rough driving energy, Al metal on silica: -1.6 eV per Al
input rounding, worst case: 0.4 eV; x at 773 K from 1.3e-04 to 7.3e-03
residual HCl at 773 K: 1.1e-04 Torr
AlCl2, second bond 3.2 eV: 773 K 6.3e-06 Torr, 1073 K 2.6e-03 Torr
AlCl2, second bond 3.4 eV: 773 K 1.3e-04 Torr, 1073 K 2.3e-02 Torr
AlCl2, second bond 3.6 eV: 773 K 2.6e-03 Torr, 1073 K 2.0e-01 Torr
rough dimer enthalpy -1.3 eV, entropy -1.5 meV/K (1 bar)
Al2Cl6 at 773 K: 4.4e-02 Torr
rough melting of Al: 933 K, 0.11 eV
equal pressures with melting, HCl 6 Torr: 1053 K
AlCl3-silica exchange -0.5 eV per Al: equilibrium conversion 0.12 at 773 K
AlCl3-silica exchange -0.6 eV per Al: equilibrium conversion 0.46 at 773 K
AlCl3-silica exchange -0.7 eV per Al: equilibrium conversion 0.82 at 773 K
AlCl remade by H2 at 1373 K: 0.66 Torr from 2.00 Torr AlCl3
all good
```
